# Effective g values of a spin 5/2 with rhombic zero-field splitting: test program

```python
"""Effective g values of the three Kramers doublets of a spin S = 5/2.

H = D (Sz^2 - S(S+1)/3) + E (Sx^2 - Sy^2) + g0 muB B.S, ratio = E/D.
Result under test: with amplitudes (a, b, c) on |5/2>, |1/2>, |-3/2>,
  gz = g0 (5a^2 + b^2 - 3c^2),
  gx, gy = g0 (3b^2 + 2 sqrt5 ac +- 4 sqrt2 bc).
The lowest doublet (D > 0) starts at 6, 6, 2 for E = 0; the MIDDLE
doublet becomes isotropic with |g| = 30/7 at E/D = 1/3 (g0 = 2).
Spins are dimensionless; doublets are ordered by rising energy.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

G0 = 2.0
SPIN = 2.5
NAMES = ("lowest", "middle", "top")
AXES = "xyz"

# Spin matrices from the ladder rule, basis m = 5/2 ... -5/2
m_values = SPIN - np.arange(6)
raising = np.diag(np.sqrt(SPIN*(SPIN + 1) - m_values[1:]*(m_values[1:] + 1)), 1)
Sx = (raising + raising.T)/2 + 0j
Sy = (raising - raising.T)/2j
Sz = np.diag(m_values) + 0j
S = (Sx, Sy, Sz)
assert np.allclose(Sx @ Sy - Sy @ Sx, 1j*Sz)


def zero_field(D, E):
    return D*(Sz @ Sz - SPIN*(SPIN + 1)/3*np.eye(6)) + E*(Sx @ Sx - Sy @ Sy)


def splitting(D, E, zeeman_energy, direction, doublet):
    """Splitting of one doublet in the full six-level problem."""
    field_term = sum(n*s for n, s in zip(direction, S))
    levels = np.linalg.eigvalsh(zero_field(D, E) + G0*zeeman_energy*field_term)
    return levels[2*doublet + 1] - levels[2*doublet]


def g_from_amplitudes(a, b, c):
    common = 3*b*b + 2*np.sqrt(5)*a*c
    cross = 4*np.sqrt(2)*b*c
    return G0*np.array([common + cross, common - cross, 5*a*a + b*b - 3*c*c])


def cubic_energies(D, E):
    """Closed-form energies for D > 0, in rising order."""
    p = 28/3*(D*D + 3*E*E)
    q = 160/27*D*(D*D - 9*E*E)
    angle = np.arccos(1.5*q/p*np.sqrt(3/p))/3
    return np.array([2*np.sqrt(p/3)*np.cos(angle - 2*np.pi*k/3) for k in (2, 1, 0)])


def closed_form_g(D, E):
    """Signed g values from energies and unnormalized amplitudes, E > 0."""
    rows = []
    for energy in cubic_energies(D, E):
        u, v = energy - 10*D/3, energy + 2*D/3
        vec = np.array([np.sqrt(10)*E*v, u*v, 3*np.sqrt(2)*E*u])
        rows.append(g_from_amplitudes(*(vec/np.linalg.norm(vec))))
    return np.array(rows)


def block_g(ratio):
    """Signed g values from numerical amplitudes, valid also at E = 0."""
    indices = [0, 2, 4]
    block = zero_field(1.0, ratio)[np.ix_(indices, indices)].real
    vectors = np.linalg.eigh(block)[1]
    return np.array([g_from_amplitudes(*vectors[:, k]) for k in range(3)])


def projected_g(ratio):
    """|g| and signed product from spin matrices projected on each doublet."""
    vectors = np.linalg.eigh(zero_field(1.0, ratio))[1]
    sizes, products = [], []
    for k in range(3):
        pair = vectors[:, 2*k:2*k + 2]
        M = [pair.conj().T @ s @ pair for s in S]
        sizes.append([2*G0*np.linalg.eigvalsh(mat)[-1] for mat in M])
        products.append(4*G0**3*np.trace(M[0] @ M[1] @ M[2]).imag)
    return np.array(sizes), np.array(products)


# Symbolic test: the cubic annihilates the full ladder-built matrix
Ds, Es = sp.symbols("D E", real=True)
half = sp.Rational(1, 2)
ms = [5*half - k for k in range(6)]
up = sp.zeros(6, 6)
for k in range(5):
    up[k, k + 1] = sp.sqrt(sp.Rational(35, 4) - ms[k + 1]*(ms[k + 1] + 1))
Hs = (Ds*sp.diag(*[mm**2 - sp.Rational(35, 12) for mm in ms])
      + Es*half*(up**2 + up.T**2))
cubic = (Hs**3 - sp.Rational(28, 3)*(Ds**2 + 3*Es**2)*Hs
         - sp.Rational(160, 27)*Ds*(Ds**2 - 9*Es**2)*sp.eye(6))
assert all(sp.simplify(sp.expand(entry)) == 0 for entry in cubic)

# Closed form against projection and against finite-field splittings
tilted = np.array([0.36, 0.48, 0.80])
small = 1e-4
min_gap = np.inf
for ratio in (0.05, 0.1, 0.2, 0.3, 1/3):
    g = closed_form_g(1.0, ratio)
    sizes, products = projected_g(ratio)
    levels = np.linalg.eigvalsh(zero_field(1.0, ratio))
    assert np.allclose(cubic_energies(1.0, ratio), levels[::2], atol=1e-11)
    assert np.allclose(levels[::2], levels[1::2], atol=1e-11)
    assert np.allclose(np.abs(g), sizes, atol=1e-9)
    assert np.allclose(np.prod(g, axis=1), products, atol=1e-8)
    assert np.allclose(g.sum(axis=0), 3*G0, atol=1e-9)
    for k in range(3):
        for direction in (*np.eye(3), tilted):
            measured = splitting(1.0, ratio, small, direction, k)/small
            assert abs(measured - np.linalg.norm(g[k]*direction)) < 1e-6
    # reversing D at fixed E/D reverses the order but keeps the g values
    for k in range(3):
        reversed_g = splitting(-1.0, -ratio, small, tilted, 2 - k)/small
        assert abs(reversed_g - np.linalg.norm(g[k]*tilted)) < 1e-6

for ratio in np.linspace(0, 1/3, 101):
    levels = np.linalg.eigvalsh(zero_field(1.0, ratio))[::2]
    min_gap = min(min_gap, np.diff(levels).min())
assert min_gap > 1.0

# Axial limit and its expansion, tested on projected spin matrices
assert np.allclose(projected_g(0.0)[0], [[6, 6, 2], [0, 0, 6], [0, 0, 10]])
r = 1e-3
series = np.array([
    [6 - 24*r - 56/3*r**2, 6 + 24*r - 56/3*r**2, 2 - 304/9*r**2],
    [24*r + 12*r**2, -24*r + 12*r**2, -6 + 36*r**2],
    [20/3*r**2, 20/3*r**2, 10 - 20/9*r**2]])
series_error = np.abs(projected_g(r)[0] - np.abs(series))
assert series_error[:2].max() < 500*r**3   # next order is cubic in E/D
assert series_error[2].max() < 10*r**3

# Full rhombicity: closed endpoints and the states quantized along x
large = 36/7 + 12/np.sqrt(7)
little = 36/7 - 12/np.sqrt(7)
endpoint = np.array([[6/7, large, little], [30/7]*3, [6/7, little, large]])
assert np.allclose(projected_g(1/3)[0], endpoint, atol=1e-10)
# cyclic relabelling: old x, y, z become new z, x, y
turned = 2/3*(Sy @ Sy - Sx @ Sx)
x_states = (np.array([np.sqrt(5), np.sqrt(14), 3])/np.sqrt(28),
            np.array([3, 0, -np.sqrt(5)])/np.sqrt(14),
            np.array([np.sqrt(5), -np.sqrt(14), 3])/np.sqrt(28))
end_energies = np.array([-1, 0, 1])*4*np.sqrt(7)/3
for k, amplitudes in enumerate(x_states):
    state = np.zeros(6)
    state[[0, 2, 4]] = amplitudes
    assert np.allclose(turned @ state, end_energies[k]*state)
    new_x, new_y, new_z = np.abs(g_from_amplitudes(*amplitudes))
    assert np.allclose([new_z, new_x, new_y], endpoint[k])

# First departure from the linear Zeeman law is cubic in the field
g_tenth = np.abs(closed_form_g(1.0, 0.1))
cubic_ratios = []
for i in range(3):
    departures = [splitting(1.0, 0.1, w, np.eye(3)[i], 0) - g_tenth[0, i]*w
                  for w in (0.02, 0.01)]
    cubic_ratios.append(departures[0]/departures[1])
assert all(7.8 < value < 8.2 for value in cubic_ratios)

# Worked example with round model parameters
D_cm = 5.0
frequency = 9.5e9
quantum = frequency/const.c/100
muB = const.physical_constants["Bohr magneton"][0]/(const.h*const.c)/1e6
print(f"inputs: g0 = {G0:.1f}, D = {D_cm:.1f} cm^-1, nu = {frequency/1e9:.1f} GHz")
print(f"photon energy = {quantum:.5f} cm^-1; muB = {muB:.6e} cm^-1/G")
print("signed g values (dimensionless): E/D, doublet, gx, gy, gz")
for ratio in (0.0, 0.05, 0.1, 0.2, 0.3, 1/3):
    for name, row in zip(NAMES, block_g(ratio)):
        x, y, z = np.round(row, 4) + 0.0
        print(f"  {ratio:.4f} {name:6s} {x:8.4f} {y:8.4f} {z:8.4f}")
print(f"30/7 = {30/7:.6f}; 6/7 = {6/7:.6f}")
print(f"36/7 + 12/sqrt7 = {large:.6f}; 36/7 - 12/sqrt7 = {little:.6f}")
free_g = abs(const.physical_constants["electron g factor"][0])
print(f"isotropic value with free-electron g0 = {free_g:.6f}: {15*free_g/7:.6f}")
print(f"smallest gap between doublets, 0 <= E/D <= 1/3: {min_gap:.4f} D")
for ratio in (0.1, 1/3):
    e = np.round(cubic_energies(D_cm, ratio*D_cm), 4) + 0.0
    print(f"energies at E/D = {ratio:.4f}: {e[0]:.4f}, {e[1]:.4f}, {e[2]:.4f} cm^-1")
print("resonance fields: E/D, doublet, axis, linear (G), full (G), shift (%)")
for ratio, k in ((0.1, 0), (1/3, 1)):
    g_row = np.abs(closed_form_g(D_cm, ratio*D_cm))[k]
    for i in range(3):
        linear = quantum/(g_row[i]*muB)

        def mismatch(field):
            return splitting(D_cm, ratio*D_cm, muB*field, np.eye(3)[i], k) - quantum

        full = brentq(mismatch, 0.5*linear, 1.5*linear, xtol=1e-8)
        shift = 100*(full/linear - 1)
        assert abs(shift) < 1.0
        print(f"  {ratio:.4f} {NAMES[k]} {AXES[i]} {linear:9.2f} {full:9.2f} {shift:8.4f}")
print("splitting departure ratio on doubling B (x, y, z): "
      + ", ".join(f"{value:.3f}" for value in cubic_ratios))
print("done: every assertion held")
```

Printed output:

```
inputs: g0 = 2.0, D = 5.0 cm^-1, nu = 9.5 GHz
photon energy = 0.31689 cm^-1; muB = 4.668645e-05 cm^-1/G
signed g values (dimensionless): E/D, doublet, gx, gy, gz
  0.0000 lowest   6.0000   6.0000   2.0000
  0.0000 middle   0.0000   0.0000  -6.0000
  0.0000 top      0.0000   0.0000  10.0000
  0.0500 lowest   4.7844   7.1260   1.9188
  0.0500 middle   1.1985  -1.1422  -5.9132
  0.0500 top      0.0171   0.0162   9.9944
  0.1000 lowest   3.6515   8.0284   1.7083
  0.1000 middle   2.2785  -2.0918  -5.6854
  0.1000 top      0.0700   0.0633   9.9771
  0.2000 lowest   1.9877   9.1132   1.1662
  0.2000 middle   3.7192  -3.3526  -5.0672
  0.2000 top      0.2931   0.2394   9.9010
  0.3000 lowest   1.0579   9.5892   0.7211
  0.3000 middle   4.2555  -4.0935  -4.4713
  0.3000 top      0.6865   0.5043   9.7502
  0.3333 lowest   0.8571   9.6784   0.6073
  0.3333 middle   4.2857  -4.2857  -4.2857
  0.3333 top      0.8571   0.6073   9.6784
30/7 = 4.285714; 6/7 = 0.857143
36/7 + 12/sqrt7 = 9.678431; 36/7 - 12/sqrt7 = 0.607283
isotropic value with free-electron g0 = 2.002319: 4.290684
smallest gap between doublets, 0 <= E/D <= 1/3: 2.0000 D
energies at E/D = 0.1000: -13.8434, -2.9070, 16.7504 cm^-1
energies at E/D = 0.3333: -17.6383, 0.0000, 17.6383 cm^-1
resonance fields: E/D, doublet, axis, linear (G), full (G), shift (%)
  0.1000 lowest x   1858.85   1859.36   0.0279
  0.1000 lowest y    845.44    845.50   0.0072
  0.1000 lowest z   3973.38   3976.35   0.0748
  0.3333 middle x   1583.76   1583.98   0.0138
  0.3333 middle y   1583.76   1583.88   0.0078
  0.3333 middle z   1583.76   1583.88   0.0078
splitting departure ratio on doubling B (x, y, z): 7.989, 8.008, 8.006
done: every assertion held
```
